THE STATEMENT UNDER COMMENT

Let β = 1/(RT), and let each channel obey kᵢ = Aᵢ exp(−βEᵢ), with Aᵢ > 0 and Eᵢ independent of temperature. Energies are molar. The apparent activation energy is defined as Ea = −d ln k/dβ, which equals RT² d ln k/dT.

Parallel channels: k = Σkᵢ, wᵢ = kᵢ/k, Ea = ΣwᵢEᵢ, and d² ln k/dβ² = +Var_w(E) ≥ 0.

Series channels: 1/k = Σ1/kᵢ, uᵢ = k/kᵢ, Ea = ΣuᵢEᵢ, and d² ln k/dβ² = −Var_u(E) ≤ 0.

Gaussian spread of parallel barriers, mean E₀ and standard deviation s: Ea = E₀ − s²/(RT).


1. On "k = Σkᵢ": what is being added?

Take a model site on a growing gate oxide. It holds one fragment, which can leave by two irreversible first-order channels. The chance that the fragment is still there decays as exp(−kt) with k = k₁ + k₂. Channel i collects the fraction ∫kᵢ exp(−kt) dt = kᵢ/k, taken from t = 0 to infinity. The weight wᵢ is therefore the product yield of channel i at constant temperature.


2. On "1/k = Σ1/kᵢ": why reciprocals?

Take a second model site that alternates between two states, a and b. Step 1 turns a into b, step 2 turns b into a, and both are irreversible. Gas pressures are fixed and absorbed in the prefactors. In the steady state k₁θₐ = k₂θ_b, with θₐ + θ_b = 1. Hence

θₐ = k₂/(k₁ + k₂), θ_b = k₁/(k₁ + k₂).

The number of cycles per site and time is k = k₁θₐ = k₁k₂/(k₁ + k₂), which is the series law. Since k = k₁θₐ = k₂θ_b, the weights are u₁ = θₐ and u₂ = θ_b. A series weight is the occupancy of the state that waits for the step, so the slower step has the larger weight.


3. On "d² ln k/dβ² = Var": the missing line

The barriers are constants, but their weights are not. For parallel channels, differentiating wᵢ = kᵢ/k gives

dwᵢ/dβ = wᵢ(Ea − Eᵢ).

Therefore

dEa/dβ = ΣEᵢwᵢ(Ea − Eᵢ) = Ea² − ΣwᵢEᵢ² = −Var_w(E).

The definition of Ea supplies one more minus sign: d² ln k/dβ² = −dEa/dβ = +Var_w(E).

For series channels, work with the resistances rᵢ = 1/kᵢ and their sum r = 1/k. Each rᵢ grows as exp(+βEᵢ), so

duᵢ/dβ = uᵢ(Eᵢ − Ea), dEa/dβ = +Var_u(E), d² ln k/dβ² = −Var_u(E).

The sign changes because ln k = −ln r, while ln r is convex for the same reason as ln k in the parallel case.


4. On "≥ 0" and "≤ 0": when does equality hold?

All weights are positive at finite temperature. The variance is then zero if and only if all barriers are equal. Different prefactors alone produce no curvature: with a common barrier E, both laws reduce to a constant times exp(−βE).


5. The smallest model that bends

One channel has no variance, so two are needed. Let E₁ < E₂ and A₁ < A₂, and write D = E₂ − E₁ and Eₘ = (E₁ + E₂)/2. The two rate constants meet at the value k* when β = β*, where

β* = ln(A₂/A₁)/D.

With x = (β − β*)D/2, the two laws become

parallel: k = 2k* exp[−(β − β*)Eₘ] cosh x
series: k = (k*/2) exp[−(β − β*)Eₘ]/cosh x.

Differentiating once gives

parallel: Ea = Eₘ − (D/2) tanh x
series: Ea = Eₘ + (D/2) tanh x.

Differentiating ln k twice gives +(D²/4)/cosh² x for parallel channels and −(D²/4)/cosh² x for series channels.

To compare with the general statement, note that a two-valued energy with weights w₁ and w₂ has variance w₁w₂D². Here w₁ = 1/(1 + exp(−2x)) and w₂ = 1/(1 + exp(2x)), so w₁w₂ = 1/(4 cosh² x). The closed forms and the theorem agree for every x.


6. The same model with numbers

Assumed parameters are A₁ = 10¹⁰ s⁻¹, E₁ = 100 kJ/mol, A₂ = 10¹³ s⁻¹ and E₂ = 140 kJ/mol. They serve for both model sites. The rate constants cross at T* = 696 K.

At T = 650 K:

k₁ = 92.1 s⁻¹, k₂ = 56.2 s⁻¹
parallel weights: w₁ = 0.621, w₂ = 0.379
series weights: u₁ = 0.379, u₂ = 0.621
parallel: k = 148 s⁻¹, Ea = 115.2 kJ/mol
series: k = 34.9 s⁻¹, Ea = 124.8 kJ/mol
variance in both cases: 377 (kJ/mol)²

The two apparent energies lie symmetrically about Eₘ. Neither is the barrier of a step.


7. On "weighted by 1/kᵢ": which barrier wins in the cold?

As T falls, β and x grow, and tanh x tends to 1. The parallel site then shows E₁, the lower barrier, and the series site shows E₂, the higher one. On the hot side, if x is large and negative, the assignments are exchanged. In this model β cannot fall below zero, so x cannot fall below −½ ln(A₂/A₁), and the hot-side limit is approached only as far as the prefactor ratio permits.


8. Are the two curvatures equal and opposite in general?

For two channels they are, because k_parallel · k_series = k₁k₂. The logarithm of this product is linear in β, so the curvatures cancel. The weights are merely exchanged, u₁ = w₂ and u₂ = w₁, which leaves the variance unchanged.

With three channels this exchange is lost. Add a channel with assumed A₃ = 10¹¹ s⁻¹ and E₃ = 130 kJ/mol. At 650 K the parallel variance is 373 (kJ/mol)², whereas the series variance is 37.2 (kJ/mol)². The signs of the curvatures remain opposite, but their magnitudes differ.


9. On "convex": convex against which axis?

The theorem concerns ln k plotted against β, or equally against 1/T, since β is 1/T divided by R. Against 1/T the curvature is ±Var(E)/R². For the apparent energy as a function of T, use dβ/dT = −1/(RT²):

parallel: dEa/dT = +Var_w(E)/(RT²)
series: dEa/dT = −Var_u(E)/(RT²).

In the two-channel model at 650 K, the magnitude is 107 J/(mol K). Heating raises the apparent energy of the parallel site and lowers that of the series site.


10. A test with three temperatures

Choose a cold and a hot temperature, Tc = 600 K and Th = 800 K. The midpoint on the β axis is not their arithmetic mean but Tm = 2/(1/Tc + 1/Th) = 686 K. On a straight Arrhenius line, k(Tm) would be the geometric mean of k(Tc) and k(Th). Define

q = k(Tm)/√[k(Tc)k(Th)].

Convexity puts the middle point below the chord, so q < 1 for unequal parallel barriers. Concavity gives q > 1 for unequal series barriers. In the two-channel model

q_parallel = cosh x(Tm)/√[cosh x(Tc) cosh x(Th)] = 0.887,

and q_series is its reciprocal, 1.13.


11. On "independent of temperature": what if the prefactors vary?

Let each kᵢ be a smooth positive function of β, and define its local energy εᵢ = −d ln kᵢ/dβ. The derivation in comment 3 then acquires one more term:

parallel: d² ln k/dβ² = Var_w(ε) + Σwᵢ d² ln kᵢ/dβ²
series: d² ln k/dβ² = −Var_u(ε) + Σuᵢ d² ln kᵢ/dβ².

For Aᵢ proportional to Tⁿ with a common n, the local energies are Eᵢ + nRT. The common shift leaves the variance unchanged, and the added term is n(RT)².

Multiply both constants of the series model by (T/T*)^½. The weights stay as they were, and the curvature becomes ½(RT)² − Var_u(E). At 650 K it is −362 (kJ/mol)², still concave. At 300 K it is 2.94 (kJ/mol)², which is convex. A convex plot therefore does not by itself prove parallel channels. The sign rule needs the premise of constant Aᵢ and Eᵢ.


12. On "Gaussian spread": where does −s²/(RT) come from?

Let all parallel channels share one prefactor, and let g(E) be the normalized Gaussian of barriers. With A the sum of the prefactors,

k = A∫g(E) exp(−βE) dE = A exp(−βE₀ + β²s²/2),

where the integral runs over the whole energy axis. One derivative gives Ea = E₀ − βs² = E₀ − s²/(RT), and the next gives the curvature s².

Completing the square shows what happened to the weights. The product g(E) exp(−βE) is again a Gaussian of standard deviation s, but its centre has moved to E₀ − βs². The apparent energy is the mean of this rate-weighted distribution, not the mean of the barriers present.

For assumed values E₀ = 120 kJ/mol and s = 8 kJ/mol, the result at 650 K is Ea = 108.2 kJ/mol. The integral includes negative barriers, whose share of the rate here is ½ erfc[(E₀ − βs²)/(s√2)] = 6.0 × 10⁻⁴².

If instead the series resistances have this Gaussian distribution, 1/k is proportional to ∫g(E) exp(+βE) dE. The shift then changes sign: Ea = E₀ + s²/(RT), or 131.8 kJ/mol with the same parameters.


13. Can two channels imitate the Gaussian?

Give two parallel channels equal prefactors and barriers E₀ − s and E₀ + s. Their unweighted mean and variance match those of the Gaussian. Now β* = 0, x = βs, and

Ea = E₀ − s tanh(βs).

For βs → 0 this approaches E₀ − βs², the Gaussian law. At finite temperature tanh(βs) < βs, so the pair gives the smaller shift. With the parameters of comment 12 at 650 K, βs = 1.48 and the pair has Ea = 112.8 kJ/mol.

The difference lies in the weighted variance. For the pair it is s²/cosh²(βs), which shrinks on cooling as the lower barrier takes over. For the Gaussian it stays at s², because the unbounded distribution continues to supply lower barriers. Both obey the same theorem: the curvature at each temperature is the variance under the weights at that temperature.